# Dislocation dipole displacement from mean stress and the elastically corrected Peierls barrier: test program

```python
# RESULT UNDER TEST: in a fixed periodic cell (area S) with screw dislocations
# +b and -b, the change of mean shear stress tau gives the change of the dipole
# vector d = x_plus - x_minus:  delta d = (S/(mu b)) z x delta tau.
# Subtracting the periodic elastic energy change at every point of a hop
# and then maximizing gives a barrier nearly free of cell-size error.
# Test crystal: triangular lattice of rigid atomic rows displaced along z.
# Reduced units: length = row spacing, phase = 2 pi u / b, energy = J per length.
# In these units b = 2 pi and the continuum shear modulus is sqrt(3).
# gamma = imposed mean phase gradient; phi = phase difference over a bond;
# alpha = strength of an odd bond term that splits easy and hard cores.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.interpolate import CubicSpline
from scipy import constants as const

A1 = np.array([1.0, 0.0])
A2 = np.array([0.5, np.sqrt(3) / 2])
MU, BURG = np.sqrt(3), 2 * np.pi
HOP = np.array([0.0, -1 / np.sqrt(3)])


def rot(v):
    """z cross v for a plane vector."""
    return np.array([-v[1], v[0]])


def cross(u, v):
    return u[..., 0] * v[..., 1] - u[..., 1] * v[..., 0]


def bond_energy(phi, alpha):
    return np.sum(1 - np.cos(phi) + alpha * (np.sin(phi) - np.sin(2 * phi) / 2))


def bond_force(phi, alpha):
    return np.sin(phi) + alpha * (np.cos(phi) - np.cos(2 * phi))


def bond_stiffness(phi, alpha):
    return np.cos(phi) + alpha * (2 * np.sin(2 * phi) - np.sin(phi))


class Cell:
    def __init__(self, n):
        self.n, self.rows = n, n * n
        self.area = n * n * np.sqrt(3) / 2
        i, j = np.divmod(np.arange(n * n), n)
        site = np.outer(i, A1) + np.outer(j, A2)
        start, end, vec, pos = [], [], [], []
        # bonds run counterclockwise around upward triangles
        for p, q in ((1, 0), (-1, 1), (0, -1)):
            start.append(np.arange(n * n))
            end.append(((i + p) % n) * n + (j + q) % n)
            vec.append(np.tile(p * A1 + q * A2, (n * n, 1)))
            pos.append(site)
        start, end = np.concatenate(start), np.concatenate(end)
        self.vec, self.pos = np.vstack(vec), np.vstack(pos)
        m = len(start)
        data = np.concatenate([-np.ones(m), np.ones(m)])
        index = (np.tile(np.arange(m), 2), np.concatenate([start, end]))
        self.diff = sp.csc_matrix((data, index), shape=(m, n * n))
        self.d0 = (n // 3) * (A1 + A2)
        self.minus = (n // 3 + 1 / 3) * (A1 + A2)
        self.plus = self.minus + self.d0
        self.gamma = BURG / self.area * rot(self.d0)
        self.shift = self.vec @ self.gamma
        self.left = (2 * n // 3) * n + 2 * n // 3
        self.right = (2 * n // 3 + 1) * n + 2 * n // 3

    def phase(self, theta):
        return self.diff @ theta + self.shift

    def stress(self, theta, alpha=0.0):
        return bond_force(self.phase(theta), alpha) @ self.vec / self.area

    def harmonic(self, plus, minus):
        """Linear lattice with a cut from minus to plus: phases and energy."""
        jump = np.zeros(len(self.vec))
        way = (plus + minus) / 2 + np.array([0.371, -0.213])
        for p, q in ((minus, way), (way, plus)):
            s = q - p
            side1 = cross(s, self.pos - p)
            side2 = cross(s, self.pos + self.vec - p)
            side3 = cross(self.vec, p - self.pos)
            side4 = cross(self.vec, q - self.pos)
            hit = (side1 * side2 < 0) & (side3 * side4 < 0)
            jump += hit * np.sign(cross(s, self.vec))
        base = self.shift - 2 * np.pi * jump
        d = self.diff[:, 1:]
        theta = np.zeros(self.rows)
        theta[1:] = -splu((d.T @ d).tocsc()).solve(d.T @ base)
        return theta, 0.5 * np.sum((self.diff @ theta + base) ** 2)

    def relax(self, theta, fixed, alpha=0.0, descent=25):
        """Descent with the harmonic matrix, then Newton steps."""
        theta = theta.copy()
        free = np.setdiff1d(np.arange(self.rows), fixed)
        d = self.diff[:, free]
        if descent:
            lap = splu((d.T @ d).tocsc())
            for _ in range(descent):
                force = bond_force(self.phase(theta), alpha)
                theta[free] -= lap.solve(d.T @ force)
        for _ in range(30):
            phi = self.phase(theta)
            grad = d.T @ bond_force(phi, alpha)
            if np.max(np.abs(grad)) < 1e-11:
                break
            hess = d.T @ sp.diags(bond_stiffness(phi, alpha)) @ d
            theta[free] -= splu(hess.tocsc()).solve(grad)
        assert np.max(np.abs(grad)) < 1e-10
        return theta


def elastic_change(cell, d, kernel=None):
    """Continuum energy change for d0 -> d; kernel = K(direction)/mu."""
    n = cell.n
    g1 = 2 * np.pi / n * np.array([1.0, -1 / np.sqrt(3)])
    g2 = 2 * np.pi / n * np.array([0.0, 2 / np.sqrt(3)])
    m = np.arange(-2 * n, 2 * n + 1)
    p, q = [x.ravel() for x in np.meshgrid(m, m)]
    keep = (p != 0) | (q != 0)
    k = np.outer(p[keep], g1) + np.outer(q[keep], g2)
    k2 = np.sum(k * k, axis=1)
    weight = np.exp(-0.25 * k2) / k2     # core smearing, half a row spacing
    if kernel is not None:
        weight = weight * kernel(k / np.sqrt(k2)[:, None])
    pair = np.sum(weight * (np.cos(k @ cell.d0) - np.cos(k @ d)))
    mean = 0.5 * np.sum((d - cell.d0) ** 2)
    return MU * BURG**2 / cell.area * (pair + mean)


FINE = np.linspace(120, 240, 4801)


def peak(angle, values):
    curve = CubicSpline(angle, values)(FINE)
    return curve.max(), FINE[curve.argmax()]


def hop(n, alpha=0.0):
    """Drag +b over one bond by forcing the phase difference of that bond."""
    c = Cell(n)
    start = c.relax(c.harmonic(c.plus, c.minus)[0], [c.left], alpha)
    e0 = bond_energy(c.phase(start), alpha)
    tau0 = c.stress(start, alpha)
    angle = np.arange(120, 241, 10)
    theta, states, raw, move, elastic, taus = start, [], [], [], [], []
    for a in angle:
        trial = theta.copy()
        trial[c.right] = start[c.right] + np.radians(a - 120)
        theta = c.relax(trial, [c.left, c.right], alpha)
        dtau = c.stress(theta, alpha) - tau0
        dd = c.area / (MU * BURG) * rot(dtau)
        states.append(theta)
        taus.append(dtau)
        move.append(dd)
        raw.append(bond_energy(c.phase(theta), alpha) - e0)
        elastic.append(elastic_change(c, c.d0 + dd))
    raw, elastic = np.array(raw), np.array(elastic)
    return dict(cell=c, start=start, tau0=tau0, e0=e0, angle=angle,
                states=states, raw=raw, move=np.array(move), elastic=elastic,
                tau=np.array(taus), corrected=raw - elastic,
                raw_peak=peak(angle, raw), peak=peak(angle, raw - elastic))


# --- lattice modulus from the energy of a uniformly sheared perfect lattice
probe = Cell(6)
small = 1e-3
e_shear = bond_energy(probe.vec @ np.array([0.6, 0.8]) * small, 0.0)
assert abs(2 * e_shear / (small**2 * probe.area) / MU - 1) < 1e-5

# --- hops in four cells
sizes = [15, 18, 24, 36]
runs = {n: hop(n) for n in sizes}
main = runs[18]
cell = main["cell"]
first = cell.phase(main["start"])[cell.left]
assert abs(np.cos(first) + 0.5) < 1e-7 and np.sin(first) > 0
assert np.linalg.norm(main["tau0"]) < 1e-8

# --- both dislocations moved by one full hop: symmetry makes the mean stress
# zero in both end states, so this checks the solver, not the stress relation
both = cell.relax(cell.harmonic(cell.plus + HOP, cell.minus + HOP)[0], [0])
blind = np.linalg.norm(cell.stress(both) - main["tau0"])
assert blind < 1e-8

# --- recovered hop vector of the fully relaxed end state, large-cell limit
ends = {}
for n in (18, 24, 36):
    r = runs[n]
    c = r["cell"]
    final = c.relax(r["states"][-1], [c.left])
    assert bond_energy(c.phase(final), 0.0) - r["e0"] < r["raw_peak"][0]
    ends[n] = c.area / (MU * BURG) * rot(c.stress(final) - r["tau0"])
inv = np.array([1 / n**2 for n in ends])
limit = np.array([np.polyfit(inv, [v[i] for v in ends.values()], 2)[-1]
                  for i in (0, 1)])
assert np.linalg.norm(limit - HOP) < 0.02 * np.linalg.norm(HOP)
assert np.linalg.norm(main["tau"][-1]) > 1e4 * blind

# --- continuum elastic energy against a separately solved harmonic lattice
h0 = cell.harmonic(cell.plus, cell.minus)[1]
h1 = cell.harmonic(cell.plus + A1, cell.minus)[1]
cont = elastic_change(cell, cell.d0 + A1)
assert abs((h1 - h0) / cont - 1) < 0.02
tiny = np.array([0.006, 0.008])
closed_tiny = MU * BURG**2 * (tiny @ tiny) / (4 * cell.area)
assert abs(elastic_change(cell, cell.d0 + tiny) / closed_tiny - 1) < 0.01

# --- corrected barrier against the large-cell limit of the raw barrier
raw_limit = np.polyfit(inv, [runs[n]["raw_peak"][0] for n in ends], 2)[-1]
err_raw = abs(main["raw_peak"][0] - raw_limit)
err_cor = abs(main["peak"][0] - raw_limit)
assert err_cor < 0.04 * raw_limit and err_cor < err_raw / 3

# --- path maximum against a directly converged saddle
top = main["states"][int(np.argmax(main["raw"]))]
saddle = cell.relax(top, [cell.left], descent=0)
e_saddle = bond_energy(cell.phase(saddle), 0.0) - main["e0"]
assert abs(e_saddle / main["raw_peak"][0] - 1) < 2e-3


def spectrum(theta):
    k = sp.diags(np.cos(cell.phase(theta)))
    return np.linalg.eigvalsh((cell.diff.T @ k @ cell.diff).toarray())


ev_start, ev_saddle = spectrum(main["start"]), spectrum(saddle)
assert np.sum(ev_start < -1e-7) == 0 and np.sum(ev_saddle < -1e-7) == 1

# --- rough typical values of bcc sodium (angstrom, eV/angstrom^3)
lattice, c11, c12, c44 = 4.2, 0.053, 0.044, 0.037
burgers, spacing = lattice * np.sqrt(3) / 2, lattice * np.sqrt(2 / 3)
eye = np.eye(3)
cubic = (c12 * np.einsum("ij,kl->ijkl", eye, eye)
         + c44 * (np.einsum("ik,jl->ijkl", eye, eye)
                  + np.einsum("il,jk->ijkl", eye, eye)))
for s in range(3):
    cubic[s, s, s, s] += c11 - c12 - 2 * c44
ex = np.array([1, 1, -2]) / np.sqrt(6)
ez = np.array([1, 1, 1]) / np.sqrt(3)
Q = np.array([ex, np.cross(ez, ex), ez])
stiff = np.einsum("ai,bj,ck,dl,ijkl->abcd", Q, Q, Q, Q, cubic, optimize=True)
mu = stiff[0, 2, 0, 2]
assert abs(stiff[1, 2, 1, 2] / mu - 1) < 1e-10
assert abs(stiff[0, 2, 1, 2]) < 1e-12


def kernel(direction):
    """Anisotropic screw kernel divided by mu, for unit wave vectors."""
    k = np.column_stack([direction, np.zeros(len(direction))])
    m = np.column_stack([-k[:, 1], k[:, 0], k[:, 2]])

    def block(u, v):
        return np.einsum("ijkl,nj,nl->nik", stiff, u, v, optimize=True)
    side = block(k, m)[:, :, 2]
    answer = np.linalg.solve(block(k, k), side[:, :, None])[:, :, 0]
    return (block(m, m)[:, 2, 2] - np.sum(side * answer, axis=1)) / mu


w, vecs = np.linalg.eigh(stiff.reshape(9, 9))
root = (vecs * np.sqrt(np.clip(w, 0, None))) @ vecs.T
for ang in (0.2, 0.9):
    kk = np.array([np.cos(ang), np.sin(ang), 0])
    mm = np.array([-kk[1], kk[0], 0])
    cols = np.array([np.outer(e, kk).ravel() for e in eye]).T
    target = root @ np.outer(eye[2], mm).ravel()
    best = np.linalg.lstsq(root @ cols, -target, rcond=None)[0]
    direct = np.sum((root @ cols @ best + target) ** 2) / mu
    assert abs(direct - kernel(kk[None, :2])[0]) < 1e-7

# --- physical scales and sizes of neglected effects
J = mu * burgers**2 / (4 * np.pi**2 * np.sqrt(3))
stress_unit = mu * burgers / (2 * np.pi * spacing * MU)
area = cell.area * spacing**2
mid = int(np.where(main["angle"] == 180)[0][0])
el_mid = main["elastic"][mid]
aniso = elastic_change(cell, cell.d0 + main["move"][mid], kernel)
closed = cell.area * np.sum(main["tau"][mid] ** 2) / (4 * MU)
el_at_raw = CubicSpline(main["angle"], main["elastic"])(main["raw_peak"][1])
alpha_try = -0.002
split = hop(18, alpha_try)
site_split = split["corrected"][-1] - main["corrected"][-1]
mass = 22.99 * const.atomic_mass
spring = 4 * np.pi**2 * J / burgers * const.e / 1e-20
freq = np.sqrt(spring / mass)
modes = (np.sum(np.sqrt(np.clip(ev_saddle, 0, None)))
         - np.sum(np.sqrt(np.clip(ev_start, 0, None))))
zero_point = 0.5 * const.hbar * freq * modes / const.e
hartree = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius") * 1e10

print(f"lattice constant, rough Na: {lattice:.2f} A")
print(f"C11, C12, C44, rough: {c11:.3f} {c12:.3f} {c44:.3f} eV/A^3")
print(f"Burgers vector: {burgers:.4f} A")
print(f"row spacing: {spacing:.4f} A")
print(f"shear modulus mu: {mu:.5f} eV/A^3")
print(f"bond energy scale J: {J:.4e} eV/A")
print(f"rows in main cell: {cell.rows}")
print(f"area of main cell: {area:.1f} A^2")
print(f"initial separation: {np.linalg.norm(cell.d0) * spacing:.3f} A")
print(f"distance of triangle centres: {spacing / np.sqrt(3):.4f} A")
print("path: bond phase (deg), stress change xz (eV/A^3),")
print("  recovered move along -y (A), raw, elastic, corrected (eV/A)")
for i in range(0, 13, 2):
    print(f"  {main['angle'][i]:3d} {main['tau'][i][0] * stress_unit:11.3e}"
          f" {-main['move'][i][1] * spacing:7.4f} {main['raw'][i] * J:10.3e}"
          f" {main['elastic'][i] * J:10.3e} {main['corrected'][i] * J:10.3e}")
print("relaxed end state, recovered move along -y:")
for n in ends:
    print(f"  {n * n} rows: {-ends[n][1] * spacing:.4f} A")
print(f"  large-cell limit: {-limit[1] * spacing:.4f} A")
print(f"stress change, both moved: {blind * stress_unit:.1e} eV/A^3")
print(f"harmonic lattice, +b moved one row: {(h1 - h0) * J:.4e} eV/A")
print(f"continuum formula, same move: {cont * J:.4e} eV/A")
print("barriers: rows, raw, corrected (eV/A)")
for n in sizes:
    print(f"  {n * n:4d} {runs[n]['raw_peak'][0] * J:.4e}"
          f" {runs[n]['peak'][0] * J:.4e}")
print(f"large-cell limit of raw barrier: {raw_limit * J:.4e} eV/A")
print(f"raw error, main cell: {100 * err_raw / raw_limit:.2f} %")
print(f"corrected error, main cell: {100 * err_cor / raw_limit:.2f} %")
shift = runs[36]["peak"][0] / main["peak"][0] - 1
print(f"corrected shift, 324 to 1296 rows: {100 * shift:.2f} %")
print(f"phase at raw maximum: {main['raw_peak'][1]:.2f} deg")
print(f"phase at corrected maximum: {main['peak'][1]:.2f} deg")
print("raw maximum minus elastic term there: "
      f"{(main['raw_peak'][0] - el_at_raw) * J:.4e} eV/A")
print(f"main barrier: {main['peak'][0] * J / hartree * bohr:.4e} hartree/bohr")
print(f"main barrier times b: {main['peak'][0] * J * burgers:.3e} eV")
print(f"S tau^2/(4 mu) at 180 deg: {closed * J:.3e} eV/A")
print(f"elastic term at 180 deg, isotropic: {el_mid * J:.3e} eV/A")
print(f"elastic term at 180 deg, anisotropic: {aniso * J:.3e} eV/A")
print(f"trial odd bond term alpha: {alpha_try}")
print(f"trial hard-easy splitting: {site_split * J:.3e} eV/A")
print("barrier change from splitting: "
      f"{(split['peak'][0] - main['peak'][0]) * J:.3e} eV/A")
print(f"zero-point change at saddle, slab b: {zero_point:.3e} eV")
print(f"thermal energy at 77 K: {const.k * 77 / const.e:.3e} eV")
print("success")
```

Running it gives:

```
lattice constant, rough Na: 4.20 A
C11, C12, C44, rough: 0.053 0.044 0.037 eV/A^3
Burgers vector: 3.6373 A
row spacing: 3.4293 A
shear modulus mu: 0.01533 eV/A^3
bond energy scale J: 2.9667e-03 eV/A
rows in main cell: 324
area of main cell: 3299.8 A^2
initial separation: 35.638 A
distance of triangle centres: 1.9799 A
path: bond phase (deg), stress change xz (eV/A^3),
  recovered move along -y (A), raw, elastic, corrected (eV/A)
  120   2.838e-20 -0.0000  0.000e+00 -5.510e-18  5.510e-18
  140  -4.928e-06  0.2916  4.006e-05  1.323e-06  3.874e-05
  160  -1.035e-05  0.6125  1.062e-04  5.917e-06  1.003e-04
  180  -1.604e-05  0.9488  1.412e-04  1.440e-05  1.268e-04
  200  -2.172e-05  1.2849  1.249e-04  2.676e-05  9.817e-05
  220  -2.713e-05  1.6053  7.725e-05  4.232e-05  3.494e-05
  240  -3.205e-05  1.8960  5.519e-05  5.972e-05 -4.530e-06
relaxed end state, recovered move along -y:
  324 rows: 1.8484 A
  576 rows: 1.9039 A
  1296 rows: 1.9449 A
  large-cell limit: 1.9785 A
stress change, both moved: 5.3e-20 eV/A^3
harmonic lattice, +b moved one row: 1.8074e-04 eV/A
continuum formula, same move: 1.8076e-04 eV/A
barriers: rows, raw, corrected (eV/A)
   225 1.4833e-04 1.2659e-04
   324 1.4200e-04 1.2681e-04
   576 1.3564e-04 1.2707e-04
  1296 1.3106e-04 1.2725e-04
large-cell limit of raw barrier: 1.2736e-04 eV/A
raw error, main cell: 11.49 %
corrected error, main cell: 0.43 %
corrected shift, 324 to 1296 rows: 0.34 %
phase at raw maximum: 183.43 deg
phase at corrected maximum: 179.62 deg
raw maximum minus elastic term there: 1.2575e-04 eV/A
main barrier: 2.4661e-06 hartree/bohr
main barrier times b: 4.612e-04 eV
S tau^2/(4 mu) at 180 deg: 1.384e-05 eV/A
elastic term at 180 deg, isotropic: 1.440e-05 eV/A
elastic term at 180 deg, anisotropic: 9.702e-07 eV/A
trial odd bond term alpha: -0.002
trial hard-easy splitting: 2.292e-05 eV/A
barrier change from splitting: 1.170e-05 eV/A
zero-point change at saddle, slab b: -3.491e-04 eV
thermal energy at 77 K: 6.635e-03 eV
success
```
